# Iron left in a silicon wafer after segregation gettering: verification in Python

```python
"""Segregation gettering of iron from a silicon wafer.

Result under test: the equilibrium fraction of iron left in the wafer is
    f = 1 / (1 + k*d_g/d_w)
d_w, d_g : thickness of wafer and of the added, initially iron-free layer
k        : segregation coefficient, layer/wafer concentration at equilibrium
Independent checks: an explicit canonical sum over site occupations, and a
finite-volume solution of the diffusion problem.
"""
import numpy as np
from scipy.constants import Boltzmann, elementary_charge
from scipy.linalg import eigh
from scipy.optimize import brentq

KB = Boltzmann / elementary_charge      # eV/K

# Data of the question
d_w, d_g, k = 200.0, 1.0, 1000.0        # um, um, dimensionless
# Chosen conditions and rough typical material values
T = 1100.0                              # K
C0 = 1e12                               # cm^-3, initial iron
N_w = 5e22                              # cm^-3, interstitial sites in Si
N_g = 1e19                              # cm^-3, sites in the layer (model)
D_pre, D_act = 1e-3, 0.67               # cm^2/s, eV: iron diffusivity
S_pre, S_act = 8e25, 2.9                # cm^-3, eV: iron solubility
UM = 1e-4                               # cm per um


def fraction_left(coef, wafer=d_w, layer=d_g):
    """Dilute equilibrium formula."""
    return 1.0 / (1.0 + coef * layer / wafer)


def fraction_saturating(iron_per_site, r):
    """Positive root of the quadratic for a finite number of layer sites."""
    b = 1.0 + r - r * iron_per_site
    return 2.0 / (b + np.sqrt(b * b + 4.0 * r * iron_per_site))


def counted_fraction(atoms, wafer_sites, layer_sites, boltzmann_factor):
    """Mean wafer fraction from the canonical sum over all occupations."""
    n = np.arange(atoms, dtype=float)   # atoms already in the layer
    ratio = (boltzmann_factor * (layer_sites - n) * (atoms - n)
             / ((n + 1) * (wafer_sites - atoms + n + 1)))
    logw = np.concatenate(([0.0], np.cumsum(np.log(ratio))))
    w = np.exp(logw - logw.max())
    return 1.0 - np.sum(np.arange(atoms + 1) * w) / np.sum(w) / atoms


# ---- Equilibrium -------------------------------------------------------
r = k * d_g / d_w
f = fraction_left(k)
E_bind = KB * T * np.log(k * N_w / N_g)
layer_sites = 1e6
wafer_sites = layer_sites * (N_w * d_w) / (N_g * d_g)
f_count = counted_fraction(60, wafer_sites, layer_sites,
                           np.exp(E_bind / (KB * T)))
assert abs(f_count - f) < 2e-5          # finite occupancy of about 5e-5

k_one_percent = (1 / 0.01 - 1) * d_w / d_g
f_one = counted_fraction(60, wafer_sites, layer_sites,
                         k_one_percent * N_w / N_g)
assert abs(f_one - 0.01) < 2e-6

# Layer made from the top of the wafer, its iron included in the total
f_converted = fraction_left(k, wafer=d_w - d_g)
f_conv_count = counted_fraction(60, wafer_sites * (d_w - d_g) / d_w,
                                layer_sites, k * N_w / N_g)
assert abs(f_conv_count - f_converted) < 2e-5

# Hotter anneal at fixed binding energy and site densities
T_hot = T + 20.0
k_hot = N_g / N_w * np.exp(E_bind / (KB * T_hot))
f_hot = fraction_left(k_hot)
f_hot_count = counted_fraction(60, wafer_sites, layer_sites,
                               np.exp(E_bind / (KB * T_hot)))
assert abs(f_hot_count - f_hot) < 2e-5 and f_hot > f

# ---- Saturation of the layer -------------------------------------------
few_sites, many_atoms = 2000, 1500
f_sat_formula = fraction_saturating(many_atoms / few_sites, r)
f_sat_count = counted_fraction(many_atoms, few_sites * wafer_sites
                               / layer_sites, few_sites, k * N_w / N_g)
assert abs(f_sat_formula - f_sat_count) < 1e-3   # finite-number correction
assert f_sat_count > 1.5 * f


def f_for_sites(density):
    return fraction_saturating(C0 * d_w / (density * d_g), r)


N_g_tenth = 10 ** brentq(lambda x: f_for_sites(10 ** x) - 1.1 * f, 14.5, 19)
C_w = f * C0
C_g = (1 - f) * C0 * d_w / d_g
assert C_g / N_g < 1e-3

# ---- Time to reach equilibrium -----------------------------------------
D = D_pre * np.exp(-D_act / (KB * T))   # cm^2/s
D_um = D / UM**2                        # um^2/s


def diffusion_modes(wafer_cells, layer_cells, layer_resists):
    """Decay rates (1/s) and wafer fraction as a function of time."""
    width = np.r_[np.full(wafer_cells, d_w / wafer_cells),
                  np.full(layer_cells, d_g / layer_cells)]
    in_wafer = np.arange(width.size) < wafer_cells
    capacity = width * np.where(in_wafer, 1.0, k)
    half = width / 2 * np.where(in_wafer, 1.0, float(layer_resists))
    g = D_um / (half[:-1] + half[1:])
    K = np.diag(np.r_[g, 0] + np.r_[0, g]) - np.diag(g, 1) - np.diag(g, -1)
    root = np.sqrt(capacity)
    rates, vec = eigh(K / np.outer(root, root))
    start = vec.T @ (root * in_wafer)   # unit concentration in the wafer
    weight = start**2 / d_w

    def wafer_fraction(t):
        return float(np.sum(weight * np.exp(-rates * t)))
    return rates, wafer_fraction


y = brentq(lambda z: np.sin(z) + r * z * np.cos(z), np.pi / 2, np.pi)
tau = d_w**2 / (D_um * y**2)
rates, f_time = diffusion_modes(200, 1, False)
rates_fine, f_fine = diffusion_modes(400, 1, False)
rates_layer, f_layer = diffusion_modes(200, 20, True)
tau_numeric = 1 / rates[1]
tau_layer = 1 / rates_layer[1]
mesh_shift = abs(rates_fine[1] / rates[1] - 1)
assert abs(tau_numeric / tau - 1) < 1e-3
assert mesh_shift < 1e-3
assert abs(tau_layer / tau - 1) < 0.02
assert abs(f_time(0.0) - 1) < 1e-8
assert abs(f_time(30 * tau) - f) < 1e-8
assert abs(f_layer(30 * tau) - f) < 1e-8
t_close = brentq(lambda t: f_time(t) - 1.01 * f, tau, 20 * tau)

# ---- Solubility --------------------------------------------------------
solubility = S_pre * np.exp(-S_act / (KB * T))
T_super = S_act / (KB * np.log(S_pre / C_w))
assert C0 < solubility
assert S_pre * np.exp(-S_act / (KB * (T_super - 5))) < C_w
assert T_super < T

# ---- Output ------------------------------------------------------------
print(f"wafer thickness: {d_w:.0f} um; layer thickness: {d_g:.0f} um")
print(f"segregation coefficient k: {k:.0f}")
print(f"capacity ratio r = k d_g/d_w: {r:.3f}")
print(f"fraction left in wafer, formula: {f:.5f}")
print(f"fraction left in wafer, canonical sum: {f_count:.5f}")
print(f"fraction in layer: {1 - f:.5f}")
print(f"1/k for comparison: {1 / k:.4f}")
print(f"k needed for 1 % left: {k_one_percent:.0f}")
print(f"canonical sum at that k: {f_one:.6f}")
print(f"anneal temperature: {T:.0f} K; k_B T: {KB * T:.5f} eV")
print(f"initial iron concentration: {C0:.2e} cm^-3")
print(f"final concentration in wafer: {C_w:.3e} cm^-3")
print(f"final concentration in layer: {C_g:.3e} cm^-3")
print(f"initial iron dose: {C0 * d_w * UM:.3e} cm^-2")
print(f"final dose in wafer: {C_w * d_w * UM:.3e} cm^-2")
print(f"final dose in layer: {C_g * d_g * UM:.3e} cm^-2")
print(f"site density, wafer (rough): {N_w:.1e} cm^-3")
print(f"site density, layer (model): {N_g:.1e} cm^-3")
print(f"binding energy implied by k: {E_bind:.3f} eV")
print(f"occupied share of layer sites: {C_g / N_g:.2e}")
print(f"layer site density raising f by a tenth: {N_g_tenth:.2e} cm^-3")
print(f"saturation test, iron per layer site: {many_atoms / few_sites:.2f}")
print(f"  fraction left, quadratic: {f_sat_formula:.4f}")
print(f"  fraction left, canonical sum: {f_sat_count:.4f}")
print(f"anneal at {T_hot:.0f} K: k = {k_hot:.0f}, fraction = {f_hot:.4f}")
print(f"layer converted from wafer, fraction: {f_converted:.5f}")
print(f"diffusivity prefactor (rough): {D_pre:.1e} cm^2/s")
print(f"diffusivity activation energy (rough): {D_act:.2f} eV")
print(f"iron diffusivity at anneal: {D:.2e} cm^2/s")
print(f"root y of tan y = -r y: {y:.4f}")
print(f"slowest decay time, formula: {tau:.1f} s")
print(f"slowest decay time, finite volumes: {tau_numeric:.1f} s")
print(f"  relative shift on halving the mesh: {mesh_shift:.1e}")
print(f"  with diffusion inside the layer: {tau_layer:.1f} s")
for minutes in (1, 2, 5, 10, 20, 30):
    print(f"fraction left after {minutes} min: {f_time(60 * minutes):.4f}")
print(f"time to within 1 % of equilibrium value: {t_close:.0f} s")
print(f"solubility prefactor (rough): {S_pre:.1e} cm^-3")
print(f"solubility activation energy (rough): {S_act:.2f} eV")
print(f"iron solubility at anneal: {solubility:.2e} cm^-3")
print(f"remaining iron supersaturated below: {T_super:.0f} K")
print("all assertions hold")
```

Running it gives:

```
wafer thickness: 200 um; layer thickness: 1 um
segregation coefficient k: 1000
capacity ratio r = k d_g/d_w: 5.000
fraction left in wafer, formula: 0.16667
fraction left in wafer, canonical sum: 0.16667
fraction in layer: 0.83333
1/k for comparison: 0.0010
k needed for 1 % left: 19800
canonical sum at that k: 0.010001
anneal temperature: 1100 K; k_B T: 0.09479 eV
initial iron concentration: 1.00e+12 cm^-3
final concentration in wafer: 1.667e+11 cm^-3
final concentration in layer: 1.667e+14 cm^-3
initial iron dose: 2.000e+10 cm^-2
final dose in wafer: 3.333e+09 cm^-2
final dose in layer: 1.667e+10 cm^-2
site density, wafer (rough): 5.0e+22 cm^-3
site density, layer (model): 1.0e+19 cm^-3
binding energy implied by k: 1.462 eV
occupied share of layer sites: 1.67e-05
layer site density raising f by a tenth: 1.50e+15 cm^-3
saturation test, iron per layer site: 0.75
  fraction left, quadratic: 0.2972
  fraction left, canonical sum: 0.2971
anneal at 1120 K: k = 759, fraction = 0.2085
layer converted from wafer, fraction: 0.16597
diffusivity prefactor (rough): 1.0e-03 cm^2/s
diffusivity activation energy (rough): 0.67 eV
iron diffusivity at anneal: 8.52e-07 cm^2/s
root y of tan y = -r y: 1.6887
slowest decay time, formula: 164.7 s
slowest decay time, finite volumes: 164.7 s
  relative shift on halving the mesh: 3.3e-06
  with diffusion inside the layer: 165.2 s
fraction left after 1 min: 0.6209
fraction left after 2 min: 0.4791
fraction left after 5 min: 0.2713
fraction left after 10 min: 0.1836
fraction left after 20 min: 0.1671
fraction left after 30 min: 0.1667
time to within 1 % of equilibrium value: 982 s
solubility prefactor (rough): 8.0e+25 cm^-3
solubility activation energy (rough): 2.90 eV
iron solubility at anneal: 4.13e+12 cm^-3
remaining iron supersaturated below: 996 K
all assertions hold
```
